# Fermi-level pinning by two discrete defect levels near a metal gate

## Question

A metal fills $z<0$ and an insulator of relative permittivity $\varepsilon_r$ fills $z>0$. Two sheets of one-electron defects, $j=1,2$, lie in the insulator at distances $d_j$ from the metal, with areal densities $N_j$. Each level lies a depth $e_j$ below the conduction edge at its own sheet, and $e_1<e_2$. Its filling is $f_j$, and the defect is neutral at filling $\nu_j$: $\nu_j=1$ for a donor, $\nu_j=0$ for an acceptor. The charge of each sheet is treated as laterally smeared. The defects are in equilibrium with the metal, and there is no electric field beyond the outer sheet.

The barrier $\phi_B$ is the conduction edge beyond both sheets minus the metal Fermi level. The metal work function is $\Phi_M$, the electron affinity of the insulator is $\chi$, and $x=\Phi_M-\chi$ is the barrier without defect charge.

Data: $\varepsilon_r=20$, $\chi=2.5$ eV, $T=4$ K; both levels are donors, with

| level | $e_j$ (eV) | $N_j$ (nm$^{-2}$) | $d_j$ (nm) |
|---|---|---|---|
| 1 | 1.8 | 0.5 | 0.5 |
| 2 | 2.1 | 0.4 | 1.0 |

## (a) Express the conduction edge at each sheet, and the barrier, through the fillings.

**Answer.** Sheet $j$ holds $q_j=f_j-\nu_j$ excess electrons per defect, so its charge density is $\sigma_j=-eN_jq_j$. The field vanishes beyond the sheet, and Gauss's law then gives $-\sigma_j/(\varepsilon_0\varepsilon_r)$ between metal and sheet. Integrating from the metal, where the potential is zero,

$$V_j(z)=\frac{\sigma_j}{\varepsilon_0\varepsilon_r}\min(z,d_j).$$

The potential energy of an electron is $-eV_j$. The two minus signs cancel: negative defect charge raises the conduction edge. With

$$K=\frac{e^2}{\varepsilon_0\varepsilon_r}=0.9048\ \text{eV nm},$$

the edge $u_i$ at sheet $i$, measured from the Fermi level, and the barrier are

$$u_i=x+K\sum_j\min(d_i,d_j)N_jq_j,\qquad \phi_B=x+K\sum_j d_jN_jq_j .$$

## (b) Find the form of $\phi_B(\Phi_M)$ as $T\to0$, and the condition under which the two levels act separately.

**Answer.** Level $i$ lies at $u_i-e_i$ relative to the Fermi level. As $T\to0$ it is full if $u_i<e_i$, empty if $u_i>e_i$, and can be partly full only if $u_i=e_i$. While both fillings are constant, $\phi_B$ equals $x$ plus a constant and the slope is one.

Write $W_j=KN_jd_j$ and $m=\min(d_1,d_2)$. Suppose that level 1 empties while level 2 is full. Then

$$e_1=u_1=x+W_1(f_1-\nu_1)+KmN_2(1-\nu_2).$$

Differentiation gives $dx=-W_1\,df_1$. As $f_1$ goes from 1 to 0, $\Phi_M$ therefore rises by $W_1$. Over this range $\phi_B-u_1=K(d_2-m)N_2(1-\nu_2)$ is constant, so the barrier is constant too.

Next let level 2 empty while level 1 is empty, so that $q_1=-\nu_1$:

$$e_2=u_2=x+W_2(f_2-\nu_2)-KmN_1\nu_1 .$$

In the same way the width is $W_2$, and $\phi_B-u_2=-K(d_1-m)N_1\nu_1$. The curve has two plateaus, with

$$W_j=KN_jd_j,$$

$$\phi_1^*=e_1+K(d_2-m)N_2(1-\nu_2),\qquad \phi_2^*=e_2-K(d_1-m)N_1\nu_1 .$$

Setting $f_1=1$ in the first pinning equation and $f_2=1$ in the second gives the starts:

$$x_1=e_1-W_1(1-\nu_1)-KmN_2(1-\nu_2),$$

$$x_2=e_2-W_2(1-\nu_2)+KmN_1\nu_1 .$$

The gap between the plateaus along $\Phi_M$ is $x_2-(x_1+W_1)$. Inserting the starts and collecting terms,

$$x_2-x_1-W_1=e_2-e_1-\nu_1KN_1(d_1-m)-(1-\nu_2)KN_2(d_2-m)=\phi_2^*-\phi_1^* .$$

The condition is that this is positive: **the plateau heights must keep the order of the level depths.**

The assumed order of emptying is then consistent. With $f_2=1$, $u_2$ does not fall while level 1 empties, because $du_2=(1-m/d_1)\,dx\ge0$, and it reaches $e_2$ only at $x_2$. Likewise, with $f_1=0$, $u_1$ does not fall while level 2 empties, and it is already above $e_1$ at $x_2$.

No other barrier is possible at the same $x$. Let two solutions differ by $\Delta_j$ in filling. A filling never increases with its own $u_i$, so $\sum_iN_i\Delta_i(u_i-u_i')\le0$. But this sum equals

$$K\sum_{ij}N_iN_j\min(d_i,d_j)\Delta_i\Delta_j=K\int_0^\infty\Big(\sum_{d_j>z}N_j\Delta_j\Big)^2dz\ge0 .$$

Both hold only if the integrand vanishes, and then the two solutions have the same potential everywhere.

## (c) Plot the curve for the data, and verify how the widths depend on density and distance.

**Answer.** Here $m=d_1$ and $\nu_1=\nu_2=1$, so the heights are $e_1$ and $e_2$ themselves. The widths are

$$W_1=0.9048\times0.5\times0.5=0.226\ \text{eV},\qquad W_2=0.9048\times0.4\times1.0=0.362\ \text{eV}.$$

The first plateau starts at $\Phi_M=2.5+1.8=4.300$ eV. The second starts at $2.5+2.1+0.226=4.826$ eV, because the emptied donors of sheet 1 have lowered the edge by 0.226 eV. The plot consists of five straight pieces:

| $\Phi_M$ (eV) | $\phi_B$ (eV) |
|---|---|
| below 4.300 | $\Phi_M-2.500$ |
| 4.300 to 4.526 | 1.800 |
| 4.526 to 4.826 | $\Phi_M-2.726$ |
| 4.826 to 5.188 | 2.100 |
| above 5.188 | $\Phi_M-3.088$ |

The numerical output shows the curve drawn from a solution of Poisson's equation on a grid, with Fermi filling at 4 K. Sheet 1 is denser but has the narrower plateau, because it is closer to the metal.

To verify the law, the widths are read off such curves as the change of $\Phi_M-\phi_B$ from one unit-slope line to the next. Each row changes only what it names; $\varepsilon_r$, the depths and $T$ are held fixed.

| change | $N_1d_1,\ N_2d_2$ (nm$^{-1}$) | widths (eV) |
|---|---|---|
| none | 0.25, 0.40 | 0.2262, 0.3619 |
| $N_1$ doubled | 0.50, 0.40 | 0.4524, 0.3619 |
| $d_1$ doubled | 0.50, 0.40 | 0.4524, 0.3619 |
| $N_2$ halved | 0.25, 0.20 | 0.2262, 0.1810 |
| $d_1=0.8$, $d_2=0.5$ nm | 0.40, 0.20 | 0.3619, 0.1810 |
| both acceptors | 0.25, 0.40 | 0.2262, 0.3619 |

Every width divided by its $N_jd_j$ gives 0.9048 eV nm, which is $K$. The last two changes do move a height: $\phi_2^*=2.1-0.9048\times0.5\times0.3=1.964$ eV in the fifth row, and $\phi_1^*=1.8+0.9048\times0.4\times0.5=1.981$ eV in the sixth. The curves show the same values.

## (d) Level 2 is now an acceptor at depth 1.9 eV, with all else as in the data. What happens?

**Answer.** The condition of (b) requires $e_2-e_1=0.1$ eV to exceed $KN_2(d_2-d_1)=0.181$ eV, and it fails. Sheet 2 is the outer one, so $\phi_B=u_2$. With $\nu_2=0$,

$$u_2-u_1=K(d_2-d_1)N_2f_2=0.181f_2\ \text{eV}.$$

While both levels are full, $u_2$ reaches 1.9 eV when $u_1$ is only 1.719 eV, so the deeper level starts to empty first. The sequence is:

1. Level 2 empties at $\phi_B=1.9$ eV until $u_1=1.8$ eV, which happens at $f_2=0.1/0.181=0.55$.
2. Both levels are now pinned. The difference $u_2-u_1$ is fixed, hence $f_2$ is fixed, and level 1 empties over a width $W_1$.
3. Level 2 loses the rest of its electrons.

The barrier stays at 1.9 eV throughout. Steps 1 and 3 together take $W_2$, so there is one plateau of width $W_1+W_2=0.588$ eV, as the numerical curve also shows. Separate widths can no longer be read from it.

## (e) How does temperature change a plateau?

**Answer.** Let one level empty while the other filling is frozen. Then $d\phi_B=du$ and $du=d\Phi_M+W\,df$. The Fermi function $f=1/(1+e^{(u-e)/kT})$ gives $df=-f(1-f)\,du/kT$. (A degeneracy factor would only shift $e$ by an amount of order $kT$.) Eliminating $df$,

$$\frac{d\phi_B}{d\Phi_M}=\frac{1}{1+Wf(1-f)/kT}.$$

The slope is least at $f=\tfrac12$. It equals one half where $f(1-f)=t$, with $t=kT/W<\tfrac14$, that is at $f_\pm=\tfrac12(1\pm\sqrt{1-4t})$. Between these points $\Phi_M$ changes by $W(f_+-f_-)$ plus the change of $u=e+kT\ln[(1-f)/f]$. Since $1-f_-=f_+$, the half-slope width is

$$W\sqrt{1-4t}+2kT\ln\frac{f_+}{f_-}\;\approx\;W+2kT\left[\ln\frac{W}{kT}-1\right]\quad(t\ll1).$$

At 4 K the correction is about 4 meV. At 300 K the least slopes are 0.31 and 0.22, so the plateaus are visibly tilted, and the half-slope widths grow to about 0.26 and 0.43 eV. The offsets between the unit-slope lines stay at 0.226 and 0.362 eV: by (a), $\Phi_M-\phi_B$ depends on the fillings alone. Between the two plateaus the slope reaches only 0.94 at 300 K, so the middle line must be drawn with slope one through the steepest point there. Read in this way, and with $\varepsilon_r$ known, the offset gives $N_jd_j$ at room temperature within this model. This is shown here for plateau heights 0.3 eV apart, about $12\,kT$. It assumes the same defect sheets for every metal and no gap states; their effect is treated in (f).

## (f) Set the model beside a real gate stack.

**Answer.** The parameters are round values in the rough regime of a metal gate on a hafnium-based oxide. The one-electron defects are a simplification: an oxygen vacancy in hafnia can give up two electrons, and if both leave, its sheet contributes $2KN_jd_j$ to the offset. The densities, 4 to $5\times10^{13}$ cm$^{-2}$, are far above the roughly $10^{11}$ to $10^{12}$ cm$^{-2}$ of traps at a good channel interface. With $10^{12}$ cm$^{-2}$ at 0.5 nm the plateau would be only about 5 meV wide. The bulk permittivity is also assumed to hold within a nanometre of the metal; a uniform value of 10 would double both widths.

The smearing of the charge also matters. A point defect feels the other defects and their images, but not the direct field of its own charge. Its own image shifts the level by the same amount for every defect of a sheet, so it displaces the range below without changing its length. For point charges with their images on a square lattice, each level taken alone, the range of $\Phi_M$ from the first emptying to the last is

$$S=\frac{K}{4\pi}\sum_{j\ne i}\left(\frac1{r_{ij}}-\frac1{\sqrt{r_{ij}^2+4d^2}}\right),$$

which gives 0.097 and 0.220 eV instead of 0.226 and 0.362 eV. Across this range $x$ rises by $S$ while the defect charge lowers the barrier by $W$. The barrier thus ends lower by $W-S=0.13$ and 0.14 eV, so on this lattice the plateau is not flat. The offset $W$ survives, because the laterally averaged potential of the point charges is that of the sheet. Random positions were not calculated.

Metal-induced gap states add a continuum of density $D$ at distance $\delta$. Its electron density changes by $dn=-D\,du_\delta$, where $du_\delta=d\Phi_M+K\delta N\,df+K\delta\,dn$. With $c=KD\delta$ this gives $du_\delta=(d\Phi_M+K\delta N\,df)/(1+c)$. On a plateau $0=d\Phi_M+W\,df+K\delta\,dn$, and inserting $dn$ turns the width into

$$W\left[1+c\left(1-\frac{\delta}{d}\right)\right].$$

For an assumed $D=10^{14}$ cm$^{-2}$eV$^{-1}$ at 0.2 nm, $c=0.18$ and the widths become 0.251 and 0.414 eV, which is 11% and 14% more than $W$. Outside the plateaus the slope is then $1/(1+c)=0.85$ instead of one. The offset of (e) must be read along $\Phi_M$ between lines of that slope, and it gives these larger widths rather than $W$.

A fixed gate field of 1 MV/cm moves the levels by 0.05 and 0.10 eV. This displaces the plateaus but leaves their widths unchanged as long as they stay separate. Without a gate field, the field at the metal rises from 4.5 to 8.1 MV/cm along the second plateau, and so reaches or exceeds the rough breakdown field of several MV/cm for thicker hafnia films; the model does not decide whether so thin a layer sustains it.

Equilibrium at 4 K relies on tunnelling. For an assumed mass of $0.2\,m_e$ and $10^{13}$ attempts per second, the amplitude at the depth of level 2 decays at 3.3 nm$^{-1}$, and the transfer time over 1 nm is $e^{2\times3.32\times1.0}/10^{13}\ \text{s}^{-1}\approx8\times10^{-11}$ s. This estimate takes the barrier as flat, although the charged sheets raise it somewhat towards the metal. It also omits lattice relaxation around the defect, which can slow the transfer.

## Numbers as computed

```
K = 0.9048 eV nm; eps_r = 20; chi = 2.5 eV; T = 4 K
level 1: depth 1.8 eV, N 0.5 nm^-2, d 0.5 nm, K N d = 0.2262 eV
  plateau from Phi_M 4.300 to 4.526 eV; read off: height 1.800, offset 0.2262, half-slope width 0.229 eV
level 2: depth 2.1 eV, N 0.4 nm^-2, d 1.0 nm, K N d = 0.3619 eV
  plateau from Phi_M 4.826 to 5.188 eV; read off: height 2.100, offset 0.3619, half-slope width 0.366 eV
ratio 2:1 of offsets 1.6000, of N d 1.6000; gap between plateaus 0.300 eV
Phi_M (eV)  phi_B (eV)  f1     f2
     4.2       1.700    1.000  1.000
     4.3       1.798    0.993  1.000
     4.4       1.800    0.558  1.000
     4.5       1.801    0.119  1.000
     4.6       1.874    0.000  1.000
     4.7       1.974    0.000  1.000
     4.8       2.074    0.000  1.000
     4.9       2.100    0.000  0.795
     5.0       2.100    0.000  0.520
     5.1       2.100    0.000  0.244
     5.2       2.112    0.000  0.000
     5.3       2.212    0.000  0.000
 2.30 |                                                   **
 2.25 |                                                 **
 2.20 |                                               **
 2.15 |                                             **
 2.10 |                             ****************
 2.05 |                           **
 2.00 |                         **
 1.95 |                       **
 1.90 |                     **
 1.85 |                   **
 1.80 |        ***********
 1.75 |      **
 1.70 |    **
 1.65 |  **
 1.60 |**
phi_B (eV) upward; Phi_M from 4.10 to 5.40 eV, 0.025 eV per column
base: widths 0.2262, 0.3619 eV; width/(N d) 0.9048, 0.9048 eV nm; heights 1.800, 2.100 eV
N1 doubled: widths 0.4524, 0.3619 eV; width/(N d) 0.9048, 0.9048 eV nm; heights 1.800, 2.100 eV
d1 doubled: widths 0.4524, 0.3619 eV; width/(N d) 0.9048, 0.9048 eV nm; heights 1.800, 2.100 eV
N2 halved: widths 0.2262, 0.1810 eV; width/(N d) 0.9048, 0.9048 eV nm; heights 1.800, 2.100 eV
level 1 outside: widths 0.3619, 0.1810 eV; width/(N d) 0.9048, 0.9048 eV nm; heights 1.800, 1.964 eV
two acceptors: widths 0.2262, 0.3619 eV; width/(N d) 0.9048, 0.9048 eV nm; heights 1.981, 2.100 eV
merged case (depths 1.8, 1.9 eV; outer acceptor): one plateau at 1.900 eV, width 0.5881 eV
300 K: least slopes 0.314, 0.222; half-slope widths 0.265, 0.434 eV; offsets 0.226, 0.362 eV
level 1: point-charge window S 0.097 eV, W-S 0.129 eV; width with gap states (1e14 /cm2/eV at 0.2 nm) 0.251 eV
level 2: point-charge window S 0.220 eV, W-S 0.142 eV; width with gap states (1e14 /cm2/eV at 0.2 nm) 0.414 eV
gate field 1 MV/cm moves the levels by 0.050 and 0.100 eV
internal field, both levels empty: 8.14 MV/cm at the metal, 3.62 MV/cm between the sheets
tunnelling, level 2 (mass 0.2 m_e, attempts 1e+13 /s): decay 3.32 /nm, time 7.7e-11 s
```
